# Why spin-orbit coupling splits a cubic t2 level but not e: a numerical check

```python
# Result under test: for one d electron at a cubic site, H = delta*P_t + zeta*K,
# K = l.s (units of hbar), the e spin-orbitals (z2, x2-y2) stay a fourfold level
# that moves only in second order, by -3 zeta^2/(2 delta); the t2 spin-orbitals
# (yz, xz, xy) split into -zeta/2 (four) and +zeta (two), 3 zeta/2 apart.
# delta = E(t2) - E(e), zeta = spin-orbit constant, P_t = projector on t2.
# Energies are in eV inside the program; E(e) = 0 without spin-orbit coupling.
import itertools
import numpy as np
import sympy as sp
from scipy.constants import k as k_boltzmann, e as e_charge

x, y, z = sp.symbols("x y z", real=True)
root3 = sp.sqrt(3)
d_shapes = [(2*z**2 - x**2 - y**2)/2, root3*(x**2 - y**2)/2,
            root3*y*z, root3*x*z, root3*x*y]
p_shapes = [x, y, z]

# Quadrature on the unit sphere; the weights sum to one
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(24)
n_phi = 48
phi = 2*np.pi*(np.arange(n_phi) + 0.5)/n_phi
C, PHI = np.meshgrid(cos_nodes, phi, indexing="ij")
S = np.sqrt(1 - C**2)
X, Y, Z = S*np.cos(PHI), S*np.sin(PHI), C
W = np.repeat(cos_weights[:, None]/(2*n_phi), n_phi, axis=1)


def on_sphere(expression):
    return sp.lambdify((x, y, z), expression, "numpy")(X, Y, Z)*np.ones_like(X)


def angular_momentum(shapes):
    """Matrices of l_x, l_y, l_z from -i r x grad and quadrature."""
    values = [on_sphere(f) for f in shapes]
    norms = np.array([np.sqrt(np.sum(W*v*v)) for v in values])
    result = []
    for a, b in ((y, z), (z, x), (x, y)):
        images = [on_sphere(sp.expand(a*sp.diff(f, b) - b*sp.diff(f, a)))
                  for f in shapes]
        m = np.array([[np.sum(W*v*g) for g in images] for v in values])
        result.append(-1j*m/np.outer(norms, norms))
    return result


l_d = angular_momentum(d_shapes)
l_p = angular_momentum(p_shapes)
spin = [np.array([[0, 1], [1, 0]], complex)/2,
        np.array([[0, -1j], [1j, 0]])/2,
        np.array([[1, 0], [0, -1]], complex)/2]
K = sum(np.kron(l, s) for l, s in zip(l_d, spin))

# The matrices form a genuine l = 2 angular momentum
assert np.allclose(l_d[0] @ l_d[1] - l_d[1] @ l_d[0], 1j*l_d[2], atol=1e-11)
assert np.allclose(sum(l @ l for l in l_d), 6*np.eye(5), atol=1e-11)

# Quenching in e, and the reversed p-like momentum in t2
largest_l_in_e = max(np.abs(l[:2, :2]).max() for l in l_d)
assert largest_l_in_e < 1e-12
for ld, lp in zip(l_d, l_p):
    assert np.allclose(ld[2:, 2:], -lp, atol=1e-11)

# First-order levels in units of zeta
e_first = np.linalg.eigvalsh(K[:4, :4])
t_first = np.linalg.eigvalsh(K[4:, 4:])
assert np.allclose(e_first, 0, atol=1e-11)
assert np.allclose(t_first, [-0.5]*4 + [1.0]*2, atol=1e-11)

# A doublet that is not protected: x2-y2 together with xy
pair = [2, 3, 8, 9]
pair_levels = np.linalg.eigvalsh(K[np.ix_(pair, pair)])
assert np.allclose(pair_levels, [-1, -1, 1, 1], atol=1e-11)

# Operator identity, and the coupling strength from e into t2
assert np.allclose(K @ K, 1.5*np.eye(10) - 0.5*K, atol=1e-11)
coupling_squared = K[:4, 4:] @ K[4:, :4]
assert np.allclose(coupling_squared, 1.5*np.eye(4), atol=1e-11)

P_t = np.diag([0.0, 0, 1, 1, 1])


def levels(orbital_matrix, zeta):
    return np.linalg.eigvalsh(np.kron(orbital_matrix, np.eye(2)) + zeta*K)


# Example parameters: rough typical values for Ce 5d in CeO2
zeta = 0.12
delta = 4.0
full = levels(delta*P_t, zeta)
half = (delta - zeta/2)/2
root = np.sqrt(half**2 + 1.5*zeta**2)
closed = [half - root]*4 + [half + root]*4 + [delta + zeta]*2
assert np.allclose(full, closed, atol=1e-11)
e_spread = full[3] - full[0]
e_shift = full[:4].mean()
e_shift_second = -1.5*zeta**2/delta
t_split = full[9] - full[4]
t_split_first = 1.5*zeta
t_split_second = t_split_first - 1.5*zeta**2/delta
assert e_spread < 1e-11
# The neglected remainders are of third order in zeta
assert abs(e_shift - e_shift_second) < zeta**3/delta**2
assert abs(t_split - t_split_second) < zeta**3/delta**2

# Weak-coupling slope from the full ten-level problem
small = 1e-4
weak = levels(delta*P_t, small)
slope_t = (weak[9] - weak[4])/small
slope_e = weak[:4].mean()/small
assert abs(slope_t - 1.5) < 1e-4 and abs(slope_e) < 1e-4

# Reversed order (t2 below e), same numbers
reverse = levels(-delta*P_t, zeta)
assert reverse[9] - reverse[6] < 1e-11
assert abs(reverse[6] + e_shift_second) < zeta**3/delta**2
t_edge_shift = reverse[0] + delta

# Point-charge field: order of levels in a cube and in an octahedron
d_values = [on_sphere(f) for f in d_shapes]


def point_charge_split(directions):
    radius = 0.3
    V = np.zeros_like(X)
    for n in directions:
        V += 1/np.sqrt((n[0] - radius*X)**2 + (n[1] - radius*Y)**2
                       + (n[2] - radius*Z)**2)
    m = np.array([[5*np.sum(W*a*b*V) for b in d_values] for a in d_values])
    assert np.allclose(m, np.diag(np.diag(m)), atol=1e-10)
    assert abs(m[0, 0] - m[1, 1]) < 1e-10
    return m[2, 2] - m[0, 0]


cube = np.array(list(itertools.product((1, -1), repeat=3)), float)
octahedron = np.vstack([np.eye(3), -np.eye(3)])
split_cube = point_charge_split(cube/np.sqrt(3))
split_octahedron = point_charge_split(octahedron)
charge_ratio = split_cube/split_octahedron
assert split_cube > 0 > split_octahedron
assert abs(charge_ratio + 8/9) < 1e-8

# Film strain in the angular overlap model; energies fall as distance^-7.
# This is one site with eight separate oxygens: at the zone centre of the
# crystal the couplings of e to oxygen p cancel, and this splitting with them.
shape_at = sp.lambdify((x, y, z), d_shapes, "numpy")
gradient_at = sp.lambdify((x, y, z), sp.Matrix(d_shapes).jacobian([x, y, z]),
                          "numpy")
pi_to_sigma = 0.25


def overlap_field(e_sigma, strain_in, strain_out):
    stretch = np.array([1 + strain_in, 1 + strain_in, 1 + strain_out])
    field = np.zeros((5, 5))
    for corner in cube/np.sqrt(3):
        bond = corner*stretch
        length = np.linalg.norm(bond)
        n = bond/length
        f = np.array(shape_at(*n), float)
        g = np.array(gradient_at(*n), float)
        tangent = np.eye(3) - np.outer(n, n)
        field += length**-7*e_sigma*(np.outer(f, f)
                                     + pi_to_sigma*g @ tangent @ g.T/3)
    return field


unit_field = overlap_field(1.0, 0, 0)
assert abs(unit_field[0, 0] - unit_field[1, 1]) < 1e-12
e_sigma = delta/(unit_field[2, 2] - unit_field[0, 0])
e_pi = pi_to_sigma*e_sigma
strain_in = 0.005
strain_out = -0.5*strain_in
strained = levels(overlap_field(e_sigma, strain_in, strain_out), zeta)
strain_split = strained[2] - strained[0]
strain_linear = 64/9*e_pi*abs(strain_out - strain_in)
assert strained[1] - strained[0] < 1e-10
assert strained[3] - strained[2] < 1e-10
# Terms of second order in strain and the bond-length change: a few per cent
assert abs(strain_split/strain_linear - 1) < 0.05

# Hopping between cations on the fcc lattice, sigma type only. Coupling to
# oxygen p is left out; at X it raises z2 alone of the e pair, by several eV for
# the e_pi used above, which outweighs this hopping and puts z2 above x2-y2.
hopping = -0.5
neighbours = [np.array(v, float)/2
              for v in itertools.product((-1, 0, 1), repeat=3)
              if np.sum(np.abs(v)) == 2]
assert len(neighbours) == 12


def band_levels(wavevector):
    m = delta*P_t
    for bond in neighbours:
        f = np.array(shape_at(*(bond/np.linalg.norm(bond))), float)
        m = m + hopping*np.outer(f, f)*np.cos(wavevector @ bond)
    return levels(m, zeta)


centre = band_levels(np.zeros(3))
boundary = band_levels(np.array([0, 0, 2*np.pi]))
centre_spread = centre[3] - centre[0]
boundary_split = boundary[2] - boundary[0]
assert centre_spread < 1e-11
assert abs(boundary_split/(2*abs(hopping)) - 1) < 0.02

# Oxygen admixture scales the metal spin-orbit term by the d share
d_share = 0.8
t_split_covalent = d_share*t_split_first
temperature = 358.0
thermal = k_boltzmann*temperature/e_charge

print("FIRST ORDER, in units of zeta")
print(f"largest |l| element inside e: {largest_l_in_e:.1e} (hbar)")
print("e levels:", " ".join(f"{abs(v):.3f}" for v in e_first))
print("t2 levels:", " ".join(f"{v:.3f}" for v in t_first))
print(f"t2 splitting: {t_first[-1] - t_first[0]:.4f}")
print(f"splitting of pair x2-y2, xy: {pair_levels[-1]-pair_levels[0]:.4f}")
print(f"squared e-t2 coupling: {coupling_squared[0, 0].real:.4f} (zeta^2)")
print(f"t2 splitting/zeta, full problem, weak zeta: {slope_t:.5f}")
print(f"e shift/zeta, full problem, weak zeta: {slope_e:.1e}")
print(f"point-charge delta, cube/octahedron: {charge_ratio:.4f}")
print("EXAMPLE: Ce 5d in CeO2, rough parameters")
print(f"zeta: {zeta*1e3:.0f} meV")
print(f"delta = E(t2) - E(e): {delta:.1f} eV")
print(f"t2 quartet, first order: {-zeta/2*1e3:.1f} meV from t2 centre")
print(f"t2 doublet, first order: {zeta*1e3:.1f} meV from t2 centre")
print(f"t2 splitting, first order: {t_split_first*1e3:.1f} meV")
print(f"t2 splitting, second-order formula: {t_split_second*1e3:.2f} meV")
print(f"t2 splitting, full diagonalization: {t_split*1e3:.2f} meV")
print(f"e shift, second-order formula: {e_shift_second*1e3:.2f} meV")
print(f"e shift, full diagonalization: {e_shift*1e3:.2f} meV")
print(f"e quartet spread, full: below {1e-11*1e3:.0e} meV")
print(f"edge shift if t2 were lowest: {t_edge_shift*1e3:.2f} meV")
print("NEGLECTED EFFECTS, rough sizes")
print(f"angular overlap e_sigma: {e_sigma:.3f} eV")
print(f"angular overlap e_pi: {e_pi:.4f} eV")
print(f"in-plane strain: {strain_in*100:.2f} %")
print(f"out-of-plane strain: {strain_out*100:.2f} %")
print(f"e splitting by strain, single site, full: {strain_split*1e3:.1f} meV")
print(f"e splitting by strain, single site, linear: {strain_linear*1e3:.1f} meV")
print(f"Ce-Ce sigma hopping: {hopping:.2f} eV")
print(f"e quartet spread at zone centre: below {1e-11*1e3:.0e} meV")
print(f"e splitting at X by Ce-Ce hopping alone: {boundary_split:.3f} eV")
print(f"d share of t2 orbital: {d_share:.2f}")
print(f"t2 splitting with that share, first order, Ce term only: {t_split_covalent*1e3:.1f} meV")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy kT: {thermal*1e3:.1f} meV")
print("done: every assertion held")
```

Printed output:

```
FIRST ORDER, in units of zeta
largest |l| element inside e: 6.7e-17 (hbar)
e levels: 0.000 0.000 0.000 0.000
t2 levels: -0.500 -0.500 -0.500 -0.500 1.000 1.000
t2 splitting: 1.5000
splitting of pair x2-y2, xy: 2.0000
squared e-t2 coupling: 1.5000 (zeta^2)
t2 splitting/zeta, full problem, weak zeta: 1.49996
e shift/zeta, full problem, weak zeta: -3.8e-05
point-charge delta, cube/octahedron: -0.8889
EXAMPLE: Ce 5d in CeO2, rough parameters
zeta: 120 meV
delta = E(t2) - E(e): 4.0 eV
t2 quartet, first order: -60.0 meV from t2 centre
t2 doublet, first order: 120.0 meV from t2 centre
t2 splitting, first order: 180.0 meV
t2 splitting, second-order formula: 174.60 meV
t2 splitting, full diagonalization: 174.53 meV
e shift, second-order formula: -5.40 meV
e shift, full diagonalization: -5.47 meV
e quartet spread, full: below 1e-08 meV
edge shift if t2 were lowest: -65.31 meV
NEGLECTED EFFECTS, rough sizes
angular overlap e_sigma: 2.250 eV
angular overlap e_pi: 0.5625 eV
in-plane strain: 0.50 %
out-of-plane strain: -0.25 %
e splitting by strain, single site, full: 29.1 meV
e splitting by strain, single site, linear: 30.0 meV
Ce-Ce sigma hopping: -0.50 eV
e quartet spread at zone centre: below 1e-08 meV
e splitting at X by Ce-Ce hopping alone: 0.994 eV
d share of t2 orbital: 0.80
t2 splitting with that share, first order, Ce term only: 144.0 meV
temperature of use: 358 K
thermal energy kT: 30.9 meV
done: every assertion held
```
